# Frank-Turnbull Diffusion of a Substitutional Metal: Two Channels in Series: a numerical check

```python
"""Frank-Turnbull exchange M_i + V <-> M_s with immobile M_s.

Result under test, with equilibrium concentrations ci, cv, cs and
transport products Pi = Di*ci, Pv = Dv*cv:
 (A) no internal sinks, s = Cs/cs of any size:
     D(s) = Pi*Pv / (cs*sqrt((Pi-Pv)^2 + 4*Pi*Pv*s))
 (B) small departures of wavenumber q, vacancy sink strength S,
     dissociation rate kr:
     1/Gamma = cs/(Pi q^2) + cs/(Pv (q^2+S)) + 1/kr
x = Ci/ci and y = Cv/cv are the reduced mobile concentrations.
Internal units: cm, s, eV, K. Example inputs are round model values
and do not represent copper in germanium, where Pi/Pv is far larger.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import gammaln, j0, j1, y0, y1
from scipy.sparse import kron, eye, diags, csc_matrix

# ---------------- example inputs ----------------
T = 900.0
kT = const.k * T / const.e
thickness = 0.05
Di, Dv = 3e-5, 1e-4
ci, cv, cs = 6e12, 1e11, 6e14
r0 = 5e-8                      # capture radius
lattice = 5.66e-8              # cubic cell edge, 8 atoms per cell
D_self_int, c_self_int = 1e-4, 1e9
gap, mass_c, mass_v, charge = 0.4, 0.5, 0.3, 3
activation, furnace_error = 1.6, 5.0

Pi, Pv = Di * ci, Dv * cv
P_self_int = D_self_int * c_self_int
sites = 8 / lattice**3
kf = 4 * np.pi * r0 * (Di + Dv)
kr = kf * ci * cv / cs
q2 = (np.pi / thickness)**2


# ---------------- equilibrium and capture ----------------
def mass_action_ratio(n_sites, metals, vacant, g):
    """Explicit average over the number of filled vacancies."""
    n = np.arange(0, min(metals, vacant) + 1)
    logw = (-gammaln(n + 1) - gammaln(vacant - n + 1)
            - gammaln(metals - n + 1)
            - gammaln(n_sites - metals + n + 1) + g * n)
    w = np.exp(logw - logw.max())
    mean = (w * n).sum() / w.sum()
    return (metals - mean) * (vacant - mean) / mean / (n_sites * np.exp(-g))


ratio_count = mass_action_ratio(10**6, 3000, 2000, 6.0)
assert abs(ratio_count - 1) < 0.01      # dilute limit, filling 0.3 percent

# capture by a sphere: steady diffusion resistance in units of r0
resistance = quad(lambda r: 1 / (4 * np.pi * r**2), 1, np.inf)[0]
assert abs(kf * resistance / (r0 * (Di + Dv)) - 1) < 1e-8


def sink_strength(rho):
    cell = 1 / np.sqrt(np.pi * rho)
    return 2 * np.pi * rho / (np.log(cell / r0) - 0.75)


sink_errors = []
for rho in (1e4, 1e7):
    cell = 1 / np.sqrt(np.pi * rho)
    e = r0 / cell
    root = brentq(lambda z: j0(z*e)*y1(z) - y0(z*e)*j1(z), 0.05, 1.5)
    sink_errors.append(abs(sink_strength(rho) * cell**2 / root**2 - 1))
assert max(sink_errors) < 0.01          # corrections in 1/log(cell/r0)


# ---------------- small departures ----------------
def slowest_rate(qsq, sink, recombination=0.0):
    """Slowest decay rate from a numerical Jacobian of the kinetics."""
    c0 = np.array([ci, cv, cs, c_self_int])

    def react(c):
        capture = kf * c[0] * c[1] - kr * c[2]
        annihilate = recombination * (c[1] * c[3] - cv * c_self_int)
        return np.array([-capture, -capture - annihilate,
                         capture, -annihilate])

    jac = np.zeros((4, 4))
    for k in range(4):
        step = np.zeros(4)
        step[k] = 1e-3 * c0[k]
        jac[:, k] = (react(c0 + step) - react(c0 - step)) / (2 * step[k])
    jac -= np.diag([Di * qsq, Dv * (qsq + sink), 0.0, D_self_int * qsq])
    return np.min(np.real(np.linalg.eigvals(-jac)))


def series_rate(qsq, sink, p_vac=Pv):
    return 1 / (cs / (Pi*qsq) + cs / (p_vac*(qsq + sink)) + 1 / kr)


storage = (ci + cv) / cs
worst_linear = 0.0
for width in (1e-3, 1e-2, thickness):
    for rho in (0, 1e4, 1e5, 1e6, 1e7):
        S = sink_strength(rho) if rho else 0.0
        qq = (np.pi / width)**2
        defect = 1 - slowest_rate(qq, S) / series_rate(qq, S)
        assert -1e-6 < defect < 1.05 * storage
        worst_linear = max(worst_linear, defect)

k_recomb = 4 * np.pi * r0 * (D_self_int + Dv)
gain_full = slowest_rate(q2, 0, k_recomb) / slowest_rate(q2, 0) - 1
gain_formula = series_rate(q2, 0, Pv + P_self_int) / series_rate(q2, 0) - 1
assert abs(gain_full / gain_formula - 1) < 0.1   # finite recombination rate


# ---------------- full nonlinear equations ----------------
def full_model(di, dv, ei, ev, es, rate, sink, width, times, cells=50):
    """In-diffusion into a metal-free slab; returns x, y, s (cell, time)."""
    h = width / 2 / cells

    def laplacian(u):
        ext = np.concatenate(([2 - u[0]], u, [u[-1]]))
        return (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2

    def rhs(t, z):
        x, y, s = z.reshape(cells, 3).T
        net = rate * (x * y - s)
        dx = di * laplacian(x) - net * es / ei
        dy = dv * (laplacian(y) - sink * (y - 1)) - net * es / ev
        return np.column_stack((dx, dy, net)).ravel()

    neighbours = diags([1, 1], [-1, 1], shape=(cells, cells))
    pattern = csc_matrix(kron(eye(cells), np.ones((3, 3)))
                         + kron(neighbours, eye(3)))
    start = np.tile([0.0, 1.0, 0.0], cells)
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF", t_eval=times,
                    rtol=1e-5, atol=1e-8, jac_sparsity=pattern)
    assert sol.success
    z = sol.y.reshape(cells, 3, -1)
    return z[:, 0], z[:, 1], z[:, 2]


def reduced_model(diffusivity, width, times, cells=50):
    h = width / 2 / cells

    def rhs(t, s):
        ext = np.concatenate(([2 - s[0]], s, [s[-1]]))
        face = 0.5 * (ext[1:] + ext[:-1])
        return np.diff(diffusivity(face) * np.diff(ext) / h) / h

    pattern = csc_matrix(diags([1, 1, 1], [-1, 0, 1], shape=(cells, cells)))
    sol = solve_ivp(rhs, (0, times[-1]), np.zeros(cells), method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-9, jac_sparsity=pattern)
    assert sol.success
    return sol.y


def D_of_s(s, p_i, p_v, c_s):
    return p_i * p_v / (c_s * np.sqrt((p_i - p_v)**2 + 4 * p_i * p_v * s))


# strongly concentration-dependent cases in scaled units
nonlinear_errors, constant_errors = [], []
for p_i, p_v in ((2.0, 1.0), (1.0, 2.0)):
    small = 1e-3
    tt = np.array([0.025, 0.05])
    s_full = full_model(p_i/small, p_v/small, small, small, 1.0,
                        1e4, 0.0, 1.0, tt)[2]
    s_red = reduced_model(lambda s: D_of_s(s, p_i, p_v, 1.0), 1.0, tt)
    flat = p_i * p_v / (p_i + p_v)
    s_flat = reduced_model(lambda s: flat + 0 * s, 1.0, tt)
    nonlinear_errors.append(np.abs(s_full - s_red).max())
    constant_errors.append(np.abs(s_full - s_flat).max())
assert max(nonlinear_errors) < 0.01     # storage and grid errors
assert min(constant_errors) > 0.03      # a constant D must fail here


def half_time(times, s):
    return np.interp(0.5, s.mean(axis=0), times)


# example without internal sinks
D_lin = Pi * Pv / (cs * (Pi + Pv))
t_free = np.linspace(0, 0.15 * thickness**2 / D_lin, 301)
x1, y1c, s1 = full_model(Di, Dv, ci, cv, cs, kr, 0.0, thickness, t_free)
s1_red = reduced_model(lambda s: D_of_s(s, Pi, Pv, cs), thickness, t_free)
late = t_free > 0.03 * thickness**2 / D_lin
err_free = np.abs(s1 - s1_red)[:, late].max()
invariant = np.abs(Pi*(x1 - 1) - Pv*(y1c - 1))[:, late].max() / Pi
assert err_free < 0.01 and invariant < 0.01
half_free, half_free_red = half_time(t_free, s1), half_time(t_free, s1_red)

# example with many dislocations
rho_high = 1e7
D_metal = Pi / (ci + cs)
D_vac = Pv / (cv + cs)
t_dis = np.linspace(0, 0.15 * thickness**2 / D_metal, 301)
x2, y2, s2 = full_model(Di, Dv, ci, cv, cs, kr, sink_strength(rho_high),
                        thickness, t_dis)
odd = np.arange(1, 400, 2)[:, None]
mean_series = 1 - (8 / (odd*np.pi)**2 * np.exp(
    -(odd*np.pi)**2 * D_metal * t_dis / thickness**2)).sum(axis=0)
err_dis = np.abs(s2.mean(axis=0) - mean_series)[150:].max()
assert err_dis < 0.02                   # finite reaction and sink rates
half_dis = half_time(t_dis, s2)
half_dis_red = np.interp(0.5, mean_series, t_dis)


def centre(times, u, t):
    return np.interp(t, times, u[-1])


rho_cross = brentq(lambda r: sink_strength(r) - q2*(Pi/Pv - 1), 1e3, 1e9)

# ---------------- neglected effects ----------------
dos = [2 * (2*np.pi*m*const.m_e*const.k*T / const.h**2)**1.5 * 1e-6
       for m in (mass_c, mass_v)]
n_int = np.sqrt(dos[0] * dos[1]) * np.exp(-gap / (2 * kT))
fermi_shift = np.arcsinh(charge * cs / (2 * n_int))
charge_effect = np.exp(charge * fermi_shift) - 1
k_ev = const.k / const.e
temp_effect = np.exp(activation/k_ev*(1/T - 1/(T + furnace_error))) - 1
au_D = (const.physical_constants["Bohr radius"][0]**2
        / const.physical_constants["atomic unit of time"][0] * 1e4)

# ---------------- output ----------------
print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"wafer thickness {thickness*1e4:.0f} um, q^2 {q2:.1f} cm^-2")
print(f"D_i {Di:.1e}, D_V {Dv:.1e} cm^2/s")
print(f"c_i {ci:.1e}, c_V {cv:.1e}, c_s {cs:.1e} cm^-3")
print(f"P_i {Pi:.2e}, P_V {Pv:.2e} cm^-1 s^-1, ratio {Pi/Pv:.1f}")
print(f"capture radius {r0*1e8:.1f} angstrom, k_f {kf:.3e} cm^3/s")
print(f"k_r {kr:.4f} s^-1, 1/k_r {1/kr:.2f} s")
print(f"lattice edge {lattice*1e8:.2f} angstrom, sites {sites:.3e} cm^-3")
print(f"implied binding free energy {kT*np.log(sites*cs/(ci*cv)):.3f} eV")
print(f"metal-limited D {D_metal:.3e} cm^2/s")
print(f"vacancy-limited D {D_vac:.3e} cm^2/s")
print(f"series D at s=1, no sinks {D_lin:.3e} cm^2/s")
print(f"same D {D_lin/au_D:.3e} atomic units")
print(f"D(s=0), no sinks {D_of_s(0, Pi, Pv, cs):.3e} cm^2/s")
print("rho cm^-2 | S cm^-2 | cell um | D_eff cm^2/s | 1/Gamma h")
for rho in (0, 1e4, 1e5, 1e6, 1e7):
    S = sink_strength(rho) if rho else 0.0
    size = f"{1e4/np.sqrt(np.pi*rho):.1f}" if rho else "none"
    g = series_rate(q2, S)
    print(f"{rho:.0e} | {S:.3e} | {size} | {g/q2:.3e} | {1/g/3600:.3f}")
print(f"length 1/q {1e4/np.sqrt(q2):.1f} um")
print(f"crossover dislocation density {rho_cross:.3e} cm^-2")
print(f"half filling, no sinks: full {half_free/3600:.3f} h, "
      f"reduced {half_free_red/3600:.3f} h")
print(f"half filling, rho {rho_high:.0e} cm^-2: full {half_dis/3600:.4f} h, "
      f"reduced {half_dis_red/3600:.4f} h")
for name, t, tm, fields in (
        ("no sinks", half_free, t_free, (x1, y1c, s1)),
        ("dislocated", half_dis, t_dis, (x2, y2, s2))):
    vals = [centre(tm, u, t) for u in fields]
    print(f"centre at half filling, {name}: x {vals[0]:.4f}, "
          f"y {vals[1]:.4f}, s {vals[2]:.4f}")
print(f"test: counted/mass-action ratio {ratio_count:.4f}")
print(f"test: sink strength, largest relative error {max(sink_errors):.1e}")
print(f"test: series rate, largest relative error {worst_linear:.2e}")
print(f"test: D(s), P ratio 2 and 1/2, errors in s "
      f"{nonlinear_errors[0]:.4f}, {nonlinear_errors[1]:.4f}")
print(f"test: constant D, same cases, errors in s "
      f"{constant_errors[0]:.4f}, {constant_errors[1]:.4f}")
print(f"test: example without sinks, error in s {err_free:.4f}")
print(f"test: P_i x - P_V y constancy, error/P_i {invariant:.1e}")
print(f"test: dislocated example, error in mean s {err_dis:.4f}")
print(f"neglected: storage (c_i+c_V)/c_s {100*storage:.2f} %")
print(f"finite reaction, no sinks: Gamma/k_r "
      f"{100*series_rate(q2, 0)/kr:.3f} %")
print(f"finite reaction, rho {rho_high:.0e}: Gamma/k_r "
      f"{100*series_rate(q2, sink_strength(rho_high))/kr:.2f} %")
print(f"self-interstitial input P_I {P_self_int:.1e} cm^-1 s^-1")
print(f"self-interstitials raise D for small departures by {100*gain_formula:.2f} % (formula), "
      f"{100*gain_full:.2f} % (kinetics)")
print(f"input gap {gap:.1f} eV, masses {mass_c}, {mass_v} m_e, "
      f"charge {charge}")
print(f"intrinsic carrier density {n_int:.2e} cm^-3")
print(f"Fermi shift {fermi_shift*kT:.2e} eV, "
      f"solubility change {100*charge_effect:.3f} %")
print(f"site filling c_s/N {cs/sites:.1e}")
print(f"furnace error {furnace_error:.0f} K with {activation:.1f} eV: "
      f"D change {100*temp_effect:.1f} %")
print("checks complete")
```

Output:

```
temperature 900 K, kT 0.07756 eV
wafer thickness 500 um, q^2 3947.8 cm^-2
D_i 3.0e-05, D_V 1.0e-04 cm^2/s
c_i 6.0e+12, c_V 1.0e+11, c_s 6.0e+14 cm^-3
P_i 1.80e+08, P_V 1.00e+07 cm^-1 s^-1, ratio 18.0
capture radius 5.0 angstrom, k_f 8.168e-11 cm^3/s
k_r 0.0817 s^-1, 1/k_r 12.24 s
lattice edge 5.66 angstrom, sites 4.412e+22 cm^-3
implied binding free energy 2.437 eV
metal-limited D 2.970e-07 cm^2/s
vacancy-limited D 1.666e-08 cm^2/s
series D at s=1, no sinks 1.579e-08 cm^2/s
same D 1.364e-08 atomic units
D(s=0), no sinks 1.765e-08 cm^2/s
rho cm^-2 | S cm^-2 | cell um | D_eff cm^2/s | 1/Gamma h
0e+00 | 0.000e+00 | none | 1.578e-08 | 4.460
1e+04 | 5.773e+03 | 56.4 | 3.604e-08 | 1.952
1e+05 | 6.456e+04 | 17.8 | 1.462e-07 | 0.481
1e+06 | 7.322e+05 | 5.6 | 2.700e-07 | 0.261
1e+07 | 8.457e+06 | 1.8 | 2.933e-07 | 0.240
length 1/q 159.2 um
crossover dislocation density 1.038e+05 cm^-2
half filling, no sinks: full 2.084 h, reduced 2.083 h
half filling, rho 1e+07 cm^-2: full 0.1174 h, reduced 0.1150 h
centre at half filling, no sinks: x 0.9578, y 0.2406, s 0.2298
centre at half filling, dislocated: x 0.2391, y 0.9942, s 0.2277
test: counted/mass-action ratio 0.9977
test: sink strength, largest relative error 2.7e-03
test: series rate, largest relative error 9.47e-03
test: D(s), P ratio 2 and 1/2, errors in s 0.0005, 0.0009
test: constant D, same cases, errors in s 0.1226, 0.1222
test: example without sinks, error in s 0.0006
test: P_i x - P_V y constancy, error/P_i 2.0e-05
test: dislocated example, error in mean s 0.0054
neglected: storage (c_i+c_V)/c_s 1.02 %
finite reaction, no sinks: Gamma/k_r 0.076 %
finite reaction, rho 1e+07: Gamma/k_r 1.42 %
self-interstitial input P_I 1.0e+05 cm^-1 s^-1
self-interstitials raise D for small departures by 0.95 % (formula), 0.92 % (kinetics)
input gap 0.4 eV, masses 0.5, 0.3 m_e, charge 3
intrinsic carrier density 2.38e+18 cm^-3
Fermi shift 2.93e-05 eV, solubility change 0.113 %
site filling c_s/N 1.4e-08
furnace error 5 K with 1.6 eV: D change 12.1 %
checks complete
```
